**Lorentz-Lorenz transfer from silica glass to quartz**

The program fits the polarisability \(\alpha\) of one SiO₂ unit to glass through \((n^2-1)/(n^2+2)=N\alpha/(3\varepsilon_0)\), where \(n\) is the refractive index, \(N\) the number of units per volume and \(\varepsilon_0\) the vacuum permittivity. It asserts the Lorentz local field by a cavity integral and a direct dipole sum over a slab, and asserts that near dipoles cancel in a cubic lattice and on directional averaging of a disordered cluster, but not in a stretched lattice. Iterating the dipoles with their local field must reproduce both indices. Finite differences test the sensitivities, root finding tests the adjusted local-field factor, and integration of the equation of motion tests the oscillator response. The output gives a polarisability volume of 2.954 Å³ and a quartz index of 1.5712. This is 0.021 above the rough reference 1.55, or 23% of the reference rise from glass to quartz. The program also asserts that the discrepancy survives input and reference rounding, and that what remains exceeds each of the four neglected effects it sizes. With the Lorentz field kept, 3.1% less polarisability in quartz would match the reference. So would a local-field factor of 0.14 in place of 1/3 in both glass and quartz, with their common polarisability refitted to the glass. Near fields from the arrangement of the units may also contribute. The program does not size them for glass or quartz, and they can be comparable to the discrepancy.

## Program and output

```python
# Result under test: (n^2-1)/(n^2+2) = N*alpha/(3*eps0), fitted to silica glass
# and transferred to quartz with the same alpha per SiO2 unit.
# n: refractive index; N: SiO2 units per volume; alpha: SI polarisability;
# eps0: vacuum permittivity; L: (n^2-1)/(n^2+2); P: dipole moment per volume.
# Local field: E + P/(3*eps0). Quartz index means the directional average.
# The quartz reference and the material data for neglected effects are rough.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

eps0 = const.epsilon_0
n_glass, rho_glass, rho_quartz = 1.458, 2.20, 2.65
molar_mass = 28.085 + 2 * 15.999  # g/mol


def lorentz_ratio(n):
    return (n**2 - 1) / (n**2 + 2)


def index_from_ratio(ratio):
    return np.sqrt((1 + 2 * ratio) / (1 - ratio))


def predict(n_g, rho_g, rho_q):
    return index_from_ratio(lorentz_ratio(n_g) * rho_q / rho_g)


def density_slope(n):
    return (n**2 - 1) * (n**2 + 2) / (6 * n)


# Coulomb field at the centre of a cavity, in units P/eps0.
cavity = quad(lambda t: np.cos(t)**2 * np.sin(t) / 2, 0, np.pi)[0]
assert abs(cavity - 1 / 3) < 1e-10


# Near-dipole sum in a sphere, in units p/(4 pi eps0 a^3).
# The stretched sum still varies by a few per cent with the cutoff radius.
def sphere_sum(stretch, radius=12):
    grid = np.arange(-radius, radius + 1)
    x, y, z = np.meshgrid(grid, grid, grid, indexing="ij")
    z = z * stretch
    r2 = x**2 + y**2 + z**2
    keep = (r2 > 0) & (r2 <= radius**2)
    return np.sum((3 * z[keep]**2 - r2[keep]) / r2[keep]**2.5)


cubic_sum, stretched_sum = sphere_sum(1.0), sphere_sum(1.1)
assert abs(cubic_sum) < 1e-9
assert abs(stretched_sum) > 0.05

# A disordered cluster: average the parallel field over dipole directions.
rng = np.random.default_rng(4)
unit = rng.normal(size=(200, 3))
unit /= np.linalg.norm(unit, axis=1)[:, None]
distance = rng.uniform(1, 125, 200)**(1 / 3)
cosines, weights = np.polynomial.legendre.leggauss(8)
fields, field_weights = [], []
for cosine, weight in zip(cosines, weights):
    for phi in np.arange(12) * 2 * np.pi / 12:
        sine = np.sqrt(1 - cosine**2)
        direction = np.array([sine*np.cos(phi), sine*np.sin(phi), cosine])
        fields.append(np.sum((3 * (unit @ direction)**2 - 1) / distance**3))
        field_weights.append(weight / 24)
cluster_mean = np.dot(fields, field_weights)
assert abs(cluster_mean) < 1e-10
assert np.max(np.abs(fields)) > 0.1

# Direct local field in a cubic slab polarised normal to its faces.
# Each finite disc is completed by the continuum field outside its edge.
disc_radius = 300
grid = np.arange(-disc_radius, disc_radius + 1, dtype=float)
rho2 = grid[:, None]**2 + grid[None, :]**2
rho2 = rho2[rho2 <= disc_radius**2]
slab_sum = 0.0
for height in range(-6, 7):
    lateral2 = rho2[rho2 > 0] if height == 0 else rho2
    slab_sum += np.sum((2 * height**2 - lateral2)
                       / (lateral2 + height**2)**2.5)
    slab_sum -= (2 * np.pi * disc_radius**2
                 / (disc_radius**2 + height**2)**1.5)
slab_local = slab_sum / (4 * np.pi)
assert abs(slab_local - (-1 + 1 / 3)) < 1e-4

# Fit the polarisability and predict quartz.
N_glass = rho_glass * 1e6 * const.N_A / molar_mass
N_quartz = rho_quartz * 1e6 * const.N_A / molar_mass
L_glass = lorentz_ratio(n_glass)
alpha = 3 * eps0 * L_glass / N_glass
alpha_volume = alpha / (4 * np.pi * eps0) * 1e30
L_quartz = L_glass * rho_quartz / rho_glass
n_quartz = predict(n_glass, rho_glass, rho_quartz)


# Independent road: iterate dipoles and their local field at E = 1 V/m.
def iterated_index(number_density):
    polarisation = 0.0
    for _ in range(100):
        polarisation = number_density * alpha * (1 + polarisation / (3*eps0))
    return np.sqrt(1 + polarisation / eps0)


assert abs(iterated_index(N_glass) - n_glass) < 1e-10
assert abs(iterated_index(N_quartz) - n_quartz) < 1e-10

# Sensitivity and rounding of all three inputs.
step = 1e-5
numeric_slope = (predict(n_glass, rho_glass, rho_quartz * np.exp(step))
                 - predict(n_glass, rho_glass, rho_quartz * np.exp(-step))
                 ) / (2 * step)
slope = density_slope(n_quartz)
assert abs(numeric_slope - slope) < 1e-7
index_gain = slope / density_slope(n_glass)
numeric_gain = (predict(n_glass + step, rho_glass, rho_quartz)
                - predict(n_glass - step, rho_glass, rho_quartz)) / (2*step)
assert abs(numeric_gain - index_gain) < 1e-7
half_n, half_rho = 0.0005, 0.005
rounding_linear = (index_gain * half_n
                   + slope * half_rho * (1/rho_glass + 1/rho_quartz))
rounding_corners = max(
    abs(predict(n_glass + a*half_n, rho_glass + b*half_rho,
                rho_quartz + c*half_rho) - n_quartz)
    for a, b, c in product((-1, 1), repeat=3))
assert abs(rounding_corners / rounding_linear - 1) < 0.02

# Compare with the rough measured mean refractivity of quartz.
reference_refractivity, reference_half = 0.55, 0.005
n_reference = 1 + reference_refractivity
n_low, n_high = n_reference - reference_half, n_reference + reference_half
error = n_quartz - n_reference
error_low, error_high = n_quartz - n_high, n_quartz - n_low
rise_predicted = n_quartz - n_glass
rise_reference = n_reference - n_glass
remaining_error = error_low - rounding_corners
assert remaining_error > 0


def alpha_change(n_target):
    return lorentz_ratio(n_target) / L_quartz - 1


assert abs(alpha_change(n_reference) + error / slope) < 0.001
alpha_quartz = alpha_volume * (1 + alpha_change(n_reference))

# Constant alpha with a general local field E + b*P/eps0.
density_ratio = rho_quartz / rho_glass
x_glass = n_glass**2 - 1


def general_prediction(b):
    bare_glass = x_glass / (1 + b * x_glass)
    bare_quartz = bare_glass * density_ratio
    return np.sqrt(1 + bare_quartz / (1 - b * bare_quartz))


def field_factor(n_target):
    x_target = n_target**2 - 1
    return ((x_target - density_ratio*x_glass)
            / (x_glass*x_target*(density_ratio - 1)))


for target in (n_low, n_reference, n_high):
    root = brentq(lambda b: general_prediction(b) - target, 0, 0.5)
    assert abs(root - field_factor(target)) < 1e-9
n_no_local = general_prediction(0)
n_gladstone = 1 + (n_glass - 1) * density_ratio
assert n_no_local < n_gladstone < n_quartz
assert n_no_local < n_low and n_high < n_quartz


# Driven undamped oscillator: dynamic response divided by static response.
def response(frequency_ratio):
    return 1 / (1 - frequency_ratio**2)


wavelength, other_wavelength = 589.0, 633.0  # nm
resonance_energy = 13.0  # eV, rough
photon_energy = const.h * const.c / (wavelength*1e-9) / const.e
other_energy = const.h * const.c / (other_wavelength*1e-9) / const.e
vibration_wavelength, vibration_strength = 10000.0, 0.9  # nm, rough
vibration_ratio = vibration_wavelength / wavelength
for w in (photon_energy / resonance_energy, vibration_ratio):
    motion = solve_ivp(lambda t, y: [y[1], np.cos(w*t) - y[0]], (0, 20),
                       [response(w), 0], method="DOP853",
                       rtol=1e-9, atol=1e-12)
    assert motion.success
    assert abs(motion.y[0, -1] / response(w) - np.cos(w*20)) < 1e-4

n_glass_other = np.sqrt(1 + x_glass * response(other_energy/resonance_energy)
                        / response(photon_energy/resonance_energy))
dispersion_glass = n_glass_other - n_glass
dispersion_quartz = predict(n_glass_other, rho_glass, rho_quartz) - n_quartz
vibration_shift = (vibration_strength * response(vibration_ratio)
                   / (2*n_glass))
birefringence = 0.009  # rough
ordinary_departure = -birefringence / 3
extraordinary_departure = 2 * birefringence / 3
expansion, temperature_change = 35e-6, 20.0  # 1/K and K, rough
thermal_shift = predict(n_glass, rho_glass, rho_quartz
                        / (1 + expansion*temperature_change)) - n_quartz
for effect in (dispersion_quartz, vibration_shift,
               extraordinary_departure, thermal_shift):
    assert abs(effect) < remaining_error

spacing = N_glass**(-1/3) * 1e9
assert spacing < wavelength / 100

print(f"glass index, input: {n_glass:.3f}")
print(f"densities glass, quartz: {rho_glass:.2f}, {rho_quartz:.2f} g/cm3")
print(f"density ratio: {density_ratio:.5f}")
print(f"molar mass: {molar_mass:.3f} g/mol")
print(f"glass number density: {N_glass/1e6:.4e} cm^-3")
print(f"quartz number density: {N_quartz/1e6:.4e} cm^-3")
print(f"mean unit spacing in glass: {spacing:.3f} nm")
print(f"cavity field / (P/eps0): {cavity:.6f}")
print(f"near sum, cubic: {abs(cubic_sum):.6f} p/(4 pi eps0 a^3)")
print(f"near sum, 10% stretch: {stretched_sum:.3f} p/(4 pi eps0 a^3)")
print(f"slab local field / (P/eps0): {slab_local:.6f}")
print(f"glass n^2: {n_glass**2:.6f}")
print(f"glass Lorentz ratio L: {L_glass:.6f}")
print(f"polarisability volume: {alpha_volume:.4f} angstrom^3")
print(f"SI polarisability: {alpha:.4e} C m^2/V")
print(f"quartz Lorentz ratio L: {L_quartz:.6f}")
print(f"predicted quartz n^2: {n_quartz**2:.5f}")
print(f"predicted quartz index: {n_quartz:.4f}")
print(f"slope dn/d ln(rho) at quartz: {slope:.4f}")
print(f"gain dn_quartz/dn_glass: {index_gain:.4f}")
print(f"input half-widths n, rho: {half_n:.4f}, {half_rho:.3f} g/cm3")
print(f"input rounding, linear bound: {rounding_linear:.4f}")
print(f"input rounding, worst corner: {rounding_corners:.4f}")
print(f"rough reference n-1: {reference_refractivity:.2f}")
print(f"reference half-width: {reference_half:.3f}")
print(f"index error: {error:+.4f}")
print(f"error range from reference: {error_low:+.4f} to {error_high:+.4f}")
print(f"error relative to n: {100*error/n_reference:.2f} %")
print(f"error relative to n-1: {100*error/reference_refractivity:.1f} %")
print(f"index rise predicted, reference: "
      f"{rise_predicted:.4f}, {rise_reference:.4f}")
print(f"error relative to rise: {100*error/rise_reference:.0f} %")
print(f"range of that error from reference: {100*error_low/(n_high-n_glass):.0f}"
      f" to {100*error_high/(n_low-n_glass):.0f} %")
print(f"error left after all rounding: {remaining_error:.4f}")
print(f"alpha change needed: {100*alpha_change(n_reference):.1f} %")
print(f"range of alpha change from reference: {100*alpha_change(n_low):.1f}"
      f" to {100*alpha_change(n_high):.1f} %")
print(f"matched quartz alpha volume: {alpha_quartz:.3f} angstrom^3")
print(f"matched field factor b: {field_factor(n_reference):.2f}")
print(f"range of b from reference: {field_factor(n_low):.2f} to {field_factor(n_high):.2f}")
print(f"no-local-field prediction: {n_no_local:.4f}")
print(f"Gladstone-Dale prediction: {n_gladstone:.4f}")
print(f"wavelengths compared: {wavelength:.0f}, {other_wavelength:.0f} nm")
print(f"photon energies: {photon_energy:.3f}, {other_energy:.3f} eV")
print(f"rough electronic resonance: {resonance_energy:.0f} eV")
print(f"dispersion shift, glass: {dispersion_glass:+.4f}")
print(f"dispersion shift, predicted quartz: {dispersion_quartz:+.4f}")
print(f"rough vibration wavelength: {vibration_wavelength/1000:.0f} um")
print(f"rough vibration strength: {vibration_strength:.1f}")
print(f"vibration contribution to glass n: {vibration_shift:+.4f}")
print(f"rough quartz birefringence: {birefringence:.3f}")
print(f"ordinary, extraordinary departures: {ordinary_departure:+.3f}, "
      f"{extraordinary_departure:+.3f}")
print(f"rough volume expansion: {expansion*1e6:.0f} ppm/K")
print(f"temperature change: {temperature_change:.0f} K")
print(f"density part of thermal index shift: {thermal_shift:+.5f}")
print("no test failed")
```

It prints:

```
glass index, input: 1.458
densities glass, quartz: 2.20, 2.65 g/cm3
density ratio: 1.20455
molar mass: 60.083 g/mol
glass number density: 2.2051e+22 cm^-3
quartz number density: 2.6561e+22 cm^-3
mean unit spacing in glass: 0.357 nm
cavity field / (P/eps0): 0.333333
near sum, cubic: 0.000000 p/(4 pi eps0 a^3)
near sum, 10% stretch: -1.067 p/(4 pi eps0 a^3)
slab local field / (P/eps0): -0.666665
glass n^2: 2.125764
glass Lorentz ratio L: 0.272862
polarisability volume: 2.9541 angstrom^3
SI polarisability: 3.2869e-40 C m^2/V
quartz Lorentz ratio L: 0.328675
predicted quartz n^2: 2.46877
predicted quartz index: 1.5712
slope dn/d ln(rho) at quartz: 0.6962
gain dn_quartz/dn_glass: 1.3113
input half-widths n, rho: 0.0005, 0.005 g/cm3
input rounding, linear bound: 0.0036
input rounding, worst corner: 0.0036
rough reference n-1: 0.55
reference half-width: 0.005
index error: +0.0212
error range from reference: +0.0162 to +0.0262
error relative to n: 1.37 %
error relative to n-1: 3.9 %
index rise predicted, reference: 0.1132, 0.0920
error relative to rise: 23 %
range of that error from reference: 17 to 30 %
error left after all rounding: 0.0127
alpha change needed: -3.1 %
range of alpha change from reference: -3.8 to -2.3 %
matched quartz alpha volume: 2.863 angstrom^3
matched field factor b: 0.14
range of b from reference: 0.10 to 0.19
no-local-field prediction: 1.5349
Gladstone-Dale prediction: 1.5517
wavelengths compared: 589, 633 nm
photon energies: 2.105, 1.959 eV
rough electronic resonance: 13 eV
dispersion shift, glass: -0.0014
dispersion shift, predicted quartz: -0.0018
rough vibration wavelength: 10 um
rough vibration strength: 0.9
vibration contribution to glass n: -0.0011
rough quartz birefringence: 0.009
ordinary, extraordinary departures: -0.003, +0.006
rough volume expansion: 35 ppm/K
temperature change: 20 K
density part of thermal index shift: -0.00049
no test failed
```
